# Why a deeper dopant spreads its potential without changing the integral

An ionised donor in the body of a p-channel transistor raises the electrostatic potential in the hole layer under the gate. A donor close to that layer makes a tall, narrow bump, and a deeper one a low, wide bump. It seems natural that the deeper donor should also have less total effect, since it is farther away. Yet in a simple model the potential integrated over the whole layer is the same for both. What fixes the integral, and what sets the width?

## The model

The gate is a grounded conducting plane at \(z=0\), and depth \(z\) is counted positive into the body. A uniform dielectric of permittivity \(\varepsilon\) fills \(z>0\). A point charge \(q\) sits at depth \(d\), and the potential \(\phi(r)\) is observed at the fixed depth \(z_0\), where \(r\) is the lateral distance from the charge. The dopant lies beyond the observation plane, so \(0<z_0<d\). There is no other electrode and no mobile charge. The model is linear, so a gate bias would merely add its own potential; "grounded" refers to the part caused by the dopant.

An image charge \(-q\) at \(z=-d\) makes the potential vanish on the gate. With

\[
S_\pm=\sqrt{r^2+(d\pm z_0)^2},
\]

the potential in the observation plane is

\[
\phi(r)=\frac{q}{4\pi\varepsilon}\left(\frac1{S_-}-\frac1{S_+}\right).
\]

## What fixes the integral

Let \(\Phi(z)=\int\phi\,dA\) be the potential integrated over the plane at depth \(z\). Its slope follows from the electric flux, since \(E_z=-\partial\phi/\partial z\).

A point charge sends half its flux through any infinite plane that does not contain it. Take a plane between gate and dopant. The dopant sends \(q/2\varepsilon\) through it towards the gate. The negative image, on the other side, draws another \(q/2\varepsilon\) in the same direction. The total is \(q/\varepsilon\) towards negative \(z\), so \(\int E_z\,dA=-q/\varepsilon\). Below the dopant, the two contributions have opposite signs and cancel. Therefore

\[
\frac{d\Phi}{dz}=
\begin{cases}
q/\varepsilon, & 0<z<d,\\
0, & z>d.
\end{cases}
\]

Starting from \(\Phi(0)=0\) at the gate and integrating down to \(z_0<d\),

\[
\Phi(z_0)=\frac{q z_0}{\varepsilon}.
\]

The dopant depth has dropped out. Every field line from the dopant ends on the gate and must cross the layer between \(z_0\) and the gate. Moving the dopant changes where the lines cross, but not the total flux.

The condition \(d>z_0\) is essential. If the dopant lies between gate and observation plane, the slope vanishes from \(d\) onwards and \(\Phi(z_0)=qd/\varepsilon\), which does depend on \(d\).

## What sets the width

Resolve the potential into lateral waves of wavenumber \(k\), with \(\phi_k(z)=\int\phi\,e^{-i\mathbf k\cdot\mathbf r}dA\). Poisson's equation becomes

\[
\frac{d^2\phi_k}{dz^2}-k^2\phi_k=-\frac q\varepsilon\,\delta(z-d).
\]

The solution that vanishes at the gate is \(A\sinh kz\) for \(z<d\), and the one that decays at great depth is \(Be^{-kz}\) for \(z>d\). Continuity at \(d\) requires \(Be^{-kd}=A\sinh kd\). The delta function makes the slope drop by \(q/\varepsilon\) across \(z=d\):

\[
Ak\cosh kd+kBe^{-kd}=Ak(\cosh kd+\sinh kd)=Ake^{kd}=\frac q\varepsilon .
\]

This gives \(A\), and hence

\[
\phi_k(z_0)=\frac{q}{\varepsilon k}\,e^{-kd}\sinh kz_0 .
\]

Lowering the dopant by a further \(\Delta\) multiplies each wave by \(e^{-k\Delta}\). Short waves, which build the sharp peak, are suppressed most. The \(k=0\) component is the integral over the plane, and its factor is one. As \(k\to0\), \(\sinh kz_0/k\to z_0\), which returns \(qz_0/\varepsilon\).

The same operation can be read in real space. The function \(1/\sqrt{r^2+\Delta^2}\) is the potential, at distance \(\Delta\), of a free charge obeying Poisson's equation with source \(4\pi\delta\). Its transform is therefore \(2\pi e^{-k\Delta}/k\). Applying \(-\partial/\partial\Delta\) to both and dividing by \(2\pi\) shows that \(e^{-k\Delta}\) is the transform of

\[
K_\Delta(r)=\frac{\Delta}{2\pi(r^2+\Delta^2)^{3/2}} .
\]

The deeper dopant's footprint is thus the shallower one's footprint averaged with the weight \(K_\Delta\). This weight is positive, so it smears, and its integral is one, so it preserves the total.

## A measure of the broadening

The rms radius cannot measure this width. To see why, put the two terms of the potential over a common denominator and use \(S_+^2-S_-^2=4dz_0\):

\[
\frac1{S_-}-\frac1{S_+}=\frac{4dz_0}{S_-S_+(S_-+S_+)} .
\]

Far away both distances approach \(r\), so \(\phi\to qdz_0/(2\pi\varepsilon r^3)\). In the second moment \(\int r^2\phi\,2\pi r\,dr\), the integrand then tends to the constant \(qdz_0/\varepsilon\), and the integral grows without limit.

A usable measure is the fraction \(F\) of the integrated potential inside a circle of radius \(R\). Since

\[
\int_0^R\frac{r\,dr}{\sqrt{r^2+a^2}}=\sqrt{R^2+a^2}-a ,
\]

the potential integrated over the circle is, with \(S_\pm\) now taken at \(r=R\),

\[
\frac{q}{2\varepsilon}\left[S_--(d-z_0)-S_++(d+z_0)\right]
=\frac{q}{2\varepsilon}\left[2z_0-(S_+-S_-)\right].
\]

Dividing by \(qz_0/\varepsilon\),

\[
F=1-\frac{S_+-S_-}{2z_0}.
\]

Now vary \(d\) with \(R\) and \(z_0\) held fixed:

\[
\frac{\partial F}{\partial d}=-\frac1{2z_0}\left(\frac{d+z_0}{S_+}-\frac{d-z_0}{S_-}\right)<0 .
\]

The sign follows because \(x/\sqrt{R^2+x^2}\) increases with \(x\). So every circle of finite radius centred over the dopant loses weight when the dopant moves down.

To find the radius that holds a given fraction, set \(a=z_0(1-F)\), so that \(S_+-S_-=2a\). Dividing \(S_+^2-S_-^2=4dz_0\) by this gives \(S_++S_-=2dz_0/a\), and half the sum of the two relations is \(S_+=dz_0/a+a\). Squaring,

\[
R^2+(d+z_0)^2=\frac{d^2z_0^2}{a^2}+2dz_0+a^2 ,
\]

\[
R^2=\frac{d^2z_0^2}{a^2}-d^2-z_0^2+a^2=(z_0^2-a^2)\left(\frac{d^2}{a^2}-1\right).
\]

For half the weight, \(a=z_0/2\), and

\[
R_{1/2}=\sqrt{3d^2-\tfrac34z_0^2}.
\]

Two limits show what this means. For \(d\gg z_0\) the radius tends to \(\sqrt3\,d\), so the width is set by the dopant's depth alone. As \(d\) approaches \(z_0\), it tends to \(1.5z_0\), not to zero. The peak, by contrast, follows from setting \(r=0\):

\[
\phi(0)=\frac{q}{4\pi\varepsilon}\left(\frac1{d-z_0}-\frac1{d+z_0}\right)=\frac{qz_0}{2\pi\varepsilon(d^2-z_0^2)} ,
\]

and it diverges as \(d\to z_0\). A very close dopant has a sharp spike, but half of its integrated potential still lies outside a circle of radius \(1.5z_0\).

## Two donors in silicon

Take \(q=+e\), relative permittivity 11.7 and \(z_0=3\) nm, and compare donors at 5 nm and 10 nm. With \(e/\varepsilon=1.5466\) V nm, both have

\[
\Phi=1.5466\times3=4.640\ \text{V nm}^2 .
\]

The peaks are

\[
\frac{4.640}{2\pi(25-9)}=0.0462\ \text{V},\qquad
\frac{4.640}{2\pi(100-9)}=0.0081\ \text{V},
\]

or 46.2 mV and 8.1 mV. The half-weight radii are \(\sqrt{75-6.75}=8.26\) nm and \(\sqrt{300-6.75}=17.12\) nm.

The footprints cross at \(r=9.42\) nm. Inside that radius the near donor gives the larger potential; at 20 nm it gives 0.41 mV against 0.65 mV for the deep one. The small excess in the tail can repay the large loss at the centre because a ring of radius \(r\) has an area proportional to \(r\). The repayment is slow: by the formula for \(F\), 43% of the loss is recovered within 30 nm and 81% within 100 nm.

## The consequence for variability

Suppose donors are scattered independently in a sheet of density \(n\) at depth \(d\). The mean potential at a point of the observation plane is \(n\int\phi\,dA=nqz_0/\varepsilon\), whatever the depth. For the variance, a small area \(dA\) holds a donor with probability \(n\,dA\) and contributes \(\phi^2n\,dA\). Independent areas add, so \(\sigma^2=n\int\phi^2dA\). By Parseval's theorem,

\[
\int\phi^2dA=\frac1{2\pi}\int_0^\infty\phi_k^2\,k\,dk
=\frac{q^2}{2\pi\varepsilon^2}\int_0^\infty\frac{e^{-2kd}\sinh^2kz_0}{k}\,dk .
\]

Write \(\sinh^2kz_0=(e^{2kz_0}+e^{-2kz_0}-2)/4\) and use \(\int_0^\infty(e^{-\alpha k}-e^{-\gamma k})\,dk/k=\ln(\gamma/\alpha)\) twice, with \(\gamma=2d\) and \(\alpha=2(d\mp z_0)\):

\[
\sigma^2=\frac{n}{8\pi}\left(\frac q\varepsilon\right)^2\ln\frac{d^2}{d^2-z_0^2}.
\]

For \(n=10^{12}\) cm\(^{-2}\), which is 0.01 nm\(^{-2}\), the mean is \(0.01\times4.640\) V, or 46.4 mV, at either depth. The standard deviation is 20.6 mV for the sheet at 5 nm and 9.5 mV for the sheet at 10 nm. At the greater depth, each point averages over more donors, each with a weaker effect. These are fluctuations at a single point, not of a device. Averaged over a disc with the area of a 30 nm square gate, they fall to about 9.6 mV and 6.8 mV. Over an area \(A\) much wider than both footprints, each donor inside counts with its whole integral \(\Phi\), so the standard deviation tends to \(\Phi\sqrt{n/A}\) at either depth.

## Where the invariance fails

A second grounded plane at depth \(L>d\) takes some of the field lines. Now \(\Phi\) must vanish at both planes. It rises as \(sz\) up to the dopant and then falls linearly to zero, with slope \(-sd/(L-d)\). The drop in slope at the dopant is still \(q/\varepsilon\):

\[
s+\frac{sd}{L-d}=\frac{sL}{L-d}=\frac q\varepsilon
\quad\Rightarrow\quad
\Phi(z_0)=\frac{qz_0}{\varepsilon}\left(1-\frac dL\right).
\]

The integral now falls with depth.

Mobile holes in the observation plane act differently. Suppose they respond linearly, with a charge \(-C\phi\) per unit area. Their total charge is \(-C\Phi\), and it lies at depth \(z_0\), so it adds \(-C\Phi z_0/\varepsilon\) to the integral. Solving \(\Phi=qz_0/\varepsilon-C\Phi z_0/\varepsilon\) gives

\[
\Phi=\frac{qz_0/\varepsilon}{1+Cz_0/\varepsilon},
\]

which is smaller but still independent of \(d\).

The example's dimensions and doping are rough typical values for a short planar silicon transistor, and such a device departs from the model in several ways. Its source and drain take some of the field lines. As a crude measure, two deep grounded walls 30 nm apart cut the integral for a donor midway between them to about 3.2 V nm² at 5 nm depth and 2.0 V nm² at 10 nm; the figures below leave this effect out. The edge of the depletion region, where mobile carriers in the body begin to screen, takes some too. For a doping of \(3\times10^{18}\) cm\(^{-3}\) and a band bending of 1 V, the depletion width is about 21 nm. The region starts beneath the gate insulator, taken as 1 nm thick, so its edge lies at a depth of about 22 nm. Treating that edge as a grounded plane, a crude idealisation, while keeping silicon's permittivity throughout, cuts the integral to about 3.6 V nm² for the near donor and 2.5 V nm² for the deep one. If the top nanometre is instead given the relative permittivity of SiO₂, 3.9, with all depths held fixed, the values become about 5.5 and 3.8 V nm². The deep donor's integral is then about 30% below the near donor's, but its footprint is still the wider: the half-weight radii are about 7 nm and 11 nm. The oxide alone would raise both integrals equally, to 7.73 V nm², because the flux argument holds layer by layer.

Screening by holes that obey Boltzmann statistics at 300 K, where \(C=e^2p/k_BT\) for a sheet density \(p\), multiplies the original integral by 0.85 at \(10^{11}\) cm\(^{-2}\) and by 0.36 at \(10^{12}\) cm\(^{-2}\). These factors are estimates. The near donor's unscreened peak exceeds the thermal voltage of 25.9 mV, so the response there is not linear: with the full Boltzmann exponential the factors become about 0.87 for the near donor and 0.85 for the deep one at the lower density, and 0.39 and 0.36 at the higher, so the independence of depth holds only in linear response. Boltzmann statistics are also marginal at \(10^{12}\) cm\(^{-2}\): for one subband with a mass of 0.2 to 0.43 electron masses, Fermi statistics raise the linear factor to between 0.41 and 0.38, and near \(10^{13}\) cm\(^{-2}\) the Boltzmann form no longer applies.

Finally, the invariance belongs to the whole plane. A disc with the area of a 30 nm square gate, centred over the donor, holds 72% of the near donor's ideal footprint but 50% of the deep one's. An average over such a limited area does depend on depth, even where the integral over the plane does not.

## Numbers as computed

```
relative permittivity: silicon 11.7, SiO2 3.9
observation depth z0 = 3.0 nm
e/eps in silicon = 1.5466 V nm
integrated potential, formula = 4.640 V nm^2
integrated potential by quadrature, d = 2 nm: 3.093 V nm^2
integrated potential by quadrature, d = 4 nm: 4.640 V nm^2
integrated potential by quadrature, d = 5 nm: 4.640 V nm^2
integrated potential by quadrature, d = 10 nm: 4.640 V nm^2
integrated potential by quadrature, d = 20 nm: 4.640 V nm^2
dopant depth d = 5 nm:
  peak = 46.15 mV
  full width at half maximum = 5.16 nm
  half-weight radius = 8.26 nm
  90 percent radius = 49.7 nm
  potential at r = 5 nm: 9.808 mV
  potential at r = 10 nm: 2.458 mV
  potential at r = 20 nm: 0.410 mV
  potential at r = 40 nm: 0.056 mV
  fraction in disc of gate area = 0.720
  random sheet, standard deviation = 20.61 mV
dopant depth d = 10 nm:
  peak = 8.11 mV
  full width at half maximum = 14.13 nm
  half-weight radius = 17.12 nm
  90 percent radius = 99.5 nm
  potential at r = 5 nm: 5.471 mV
  potential at r = 10 nm: 2.579 mV
  potential at r = 20 nm: 0.649 mV
  potential at r = 40 nm: 0.105 mV
  fraction in disc of gate area = 0.496
  random sheet, standard deviation = 9.47 mV
footprints cross at r = 9.42 nm
random sheet density = 1.0e+12 cm^-2
random sheet, mean at either depth = 46.40 mV
gate side = 30 nm, equal-area disc radius = 16.93 nm
thermal voltage at 300 K = 25.85 mV
with 1 nm SiO2, either depth: integral = 7.733 V nm^2
doping = 3.0e+18 cm^-3, band bending = 1.0 V
depletion width = 20.76 nm, back plane at 21.76 nm
back plane only, d = 5 nm: integral = 3.574 V nm^2
SiO2 and back plane, d = 5 nm:
  integral = 5.455 V nm^2
  peak = 51.82 mV
  half-weight radius = 7.35 nm
back plane only, d = 10 nm: integral = 2.508 V nm^2
SiO2 and back plane, d = 10 nm:
  integral = 3.828 V nm^2
  peak = 9.76 mV
  half-weight radius = 10.99 nm
hole sheet 1e+11 cm^-2: integral times 0.848, either depth
hole sheet 1e+12 cm^-2: integral times 0.358, either depth
```
